Logarithmic Growth of Internal Bias from Flat Defect Barriers

**Definitions and conventions**

A ferroelectric is poled at time t = 0, and its polarization is then held at +P_s while it ages. It contains N defect dipoles per unit volume. Each has two orientations: parallel to the polarization, with energy −Δ/2, and antiparallel, with energy +Δ/2, where Δ > 0. The alignment m is the mean over the defects of +1 for parallel and −1 for antiparallel.

The barrier B is the height of the saddle between the two orientations, measured from the mean of their energies. Different defects have different barriers, distributed uniformly from B_min to B_max, with width W = B_max − B_min. The density of barriers is therefore 1/W inside this interval and zero outside. All barriers satisfy B > Δ/2, so that both orientations are true minima. T is the temperature, k the Boltzmann constant and ν the attempt frequency.

The following assumptions hold throughout unless one is explicitly relaxed. The defects do not interact, and Δ is the same for all of them and constant in time. Their orientations are random at t = 0, so m(0) = 0. Poling and each measurement of a hysteresis loop are fast compared with every relaxation time and with the ageing time, so the defects are frozen during them.

**From alignment to internal bias**

Let the coupling of a defect to the polarization be linear in P. In an applied field E, the energy density with frozen defects is

u(P) = u₀(P) − EP − Nm(Δ/2)(P/P_s).

The last term gives −NmΔ/2 at P = +P_s, as the definition of Δ requires. Both of the last two terms are proportional to P and combine into −(E + E_b)P, with

E_b = NΔm/(2P_s).   (1)

The crystal thus responds as if the field were E + E_b. A loop that would be centred at E = 0 is centred at E = −E_b. Positive E_b favours the aged polarization; this shift is the imprint.

**Relaxation of one defect**

A jump from antiparallel to parallel starts at +Δ/2 and has to climb B − Δ/2. The reverse jump climbs B + Δ/2. The rates are

k₊ = ν exp[−(B − Δ/2)/kT],
k₋ = ν exp[−(B + Δ/2)/kT].

If p is the probability of the parallel orientation, then dp/dt = k₊(1 − p) − k₋p. For defects of one barrier, m = 2p − 1, so p = (1 + m)/2 and 1 − p = (1 − m)/2. Substitution gives

dm/dt = k₊(1 − m) − k₋(1 + m) = (k₊ − k₋) − (k₊ + k₋)m.

The relaxation rate is the sum of the two rates:

1/τ = k₊ + k₋ = 2ν cosh(Δ/2kT) exp(−B/kT).

Hence

τ(B) = τ₀ exp(B/kT),   τ₀ = 1/[2ν cosh(Δ/2kT)].   (2)

The stationary alignment is

m_eq = (k₊ − k₋)/(k₊ + k₋) = tanh(Δ/2kT).

It does not depend on B: the barrier sets how fast equilibrium is reached, not where it lies. With m(0) = 0,

m(B,t) = m_eq r(t/τ(B)),   r(x) = 1 − exp(−x).   (3)

Write τ₁ = τ(B_min), τ₂ = τ(B_max) and

L = ln(τ₂/τ₁) = W/kT,
E_sat = [NΔ/(2P_s)] tanh(Δ/2kT).

E_sat is the bias once all defects have equilibrated.

**First derivation: summing relaxation times**

Averaging (3) over the barriers and using (1),

E_b(t) = (E_sat/W) ∫ from B_min to B_max of [1 − exp(−t/τ(B))] dB.

From (2), B = kT ln(τ/τ₀), so dB = kT dτ/τ. Since kT/W = 1/L,

E_b(t) = (E_sat/L) ∫ from τ₁ to τ₂ of [1 − exp(−t/τ)] dτ/τ.

A flat density of barriers has become a density 1/(Lτ) of relaxation times, which gives every decade of τ equal weight. Now set x = t/τ. Then dτ/τ = −dx/x, and the limits τ₁ and τ₂ become t/τ₁ and t/τ₂. The minus sign exchanges the limits:

E_b(t) = (E_sat/L) ∫ from t/τ₂ to t/τ₁ of [1 − exp(−x)] dx/x.

Define Ein(x) = ∫ from 0 to x of [1 − exp(−u)] du/u, which converges because the integrand tends to 1 at u = 0. The result is

E_b(t) = (E_sat/L)[Ein(t/τ₁) − Ein(t/τ₂)].   (4)

**Second derivation: a front moving through the barriers**

This route does not sum exponentials. It uses the fact that time and barrier enter the response through one combination,

x = t/τ(B) = exp[ln(t/τ₀) − B/kT].

Therefore ∂x/∂ln t = x and ∂x/∂B = −x/kT, and for any differentiable r(x)

∂r/∂ln t = −kT ∂r/∂B.   (5)

Plotted against B, the relaxed fraction is a front: defects with low barriers have relaxed and those with high barriers have not. Equation (5) says that the front keeps its shape and advances by kT for each unit of ln t. Averaging over the flat density turns the slope of the bias into a boundary term:

dE_b/d ln t = (E_sat/W) ∫ from B_min to B_max of (−kT ∂r/∂B) dB
= (E_sat/L)[r(t/τ₁) − r(t/τ₂)].   (6)

While the front lies well inside the interval, r is close to 1 at the lower edge and close to 0 at the upper one. The slope is then E_sat/L, a constant, and the growth is logarithmic.

To recover the whole curve, use d ln t = dt/t and integrate from zero, where E_b = 0:

E_b(t) = (E_sat/L) ∫ from 0 to t of [r(s/τ₁) − r(s/τ₂)] ds/s.

For r(x) = 1 − exp(−x) each term converges separately. Setting u = s/τ₁ in the first and u = s/τ₂ in the second gives Ein(t/τ₁) − Ein(t/τ₂), which is (4) again.

**The logarithmic regime**

The constant that accompanies the logarithm follows by splitting the integral for Ein at u = 1:

Ein(x) = ln x + C + E₁(x),
E₁(x) = ∫ from x to ∞ of exp(−u) du/u,
C = ∫ from 0 to 1 of [1 − exp(−u)] du/u − ∫ from 1 to ∞ of exp(−u) du/u.

Integration by parts, with 1 − exp(−u) as the antiderivative of exp(−u) below u = 1 and −exp(−u) above it, shows that C = −∫ from 0 to ∞ of exp(−u) ln u du. This is Euler's constant, γ = 0.577. Equation (4) becomes

E_b = (E_sat/L)[ln(t/τ₁) + γ + E₁(t/τ₁) − Ein(t/τ₂)].   (7)

For τ₁ ≪ t ≪ τ₂ the last two terms are small: E₁(x) < exp(−x)/x, because 1/u < 1/x in its integrand, and Ein(x) < x. What remains is

E_b ≈ (E_sat/L)[ln(t/τ₁) + γ].   (8)

This line crosses zero at exp(−γ)τ₁ = 0.56τ₁. It reaches E_sat when ln(t/τ₁) + γ = L, which is at 0.56τ₂. The two crossings mark the ends of the barrier distribution.

The slope gives a stricter criterion. With the exponential r, (6) reads

dE_b/d ln t = (E_sat/L)[exp(−t/τ₂) − exp(−t/τ₁)].   (9)

For τ₂ ≫ τ₁ the two ends can be treated separately. The slope is within a fraction ε of its plateau from t = τ₁ ln(1/ε) to t = −τ₂ ln(1 − ε). For ε = 0.1 these times are 2.30τ₁ and 0.105τ₂, so about 1.3 decades of the interval from τ₁ to τ₂ are lost. If W is only a few kT, there is no useful logarithmic regime.

**Very short and very long times**

The logarithm in (8) tends to −∞ as t → 0, whereas the bias starts at zero. For u ≥ 0, 1 − u/2 ≤ [1 − exp(−u)]/u ≤ 1. Integrating the upper bound from t/τ₂ to t/τ₁ gives, for t ≪ τ₁,

E_b ≈ (E_sat/L)(1/τ₁ − 1/τ₂)t.   (10)

The lower bound shows that this overestimates the bias by at most (t/τ₁ + t/τ₂)/4, relative to the linear value. No defect has had time to relax appreciably, so each contributes at its initial rate 1/τ ∝ exp(−B/kT). The share of the initial growth supplied by the lowest kT of barriers is (1 − e⁻¹)/(1 − e⁻ᴸ), about 63% for large L.

At long times, subtract (7) from E_sat. Writing Ein(t/τ₂) = ln(t/τ₂) + γ + E₁(t/τ₂), the logarithms combine to L and the constants cancel:

E_sat − E_b = (E_sat/L)[E₁(t/τ₂) − E₁(t/τ₁)].

For t ≫ τ₂ ≫ τ₁ the second term is negligible, and integrating the first by parts gives

E_sat − E_b ≈ (E_sat/L)(τ₂/t) exp(−t/τ₂).   (11)

The discarded part, ∫ exp(−u) du/u² from t/τ₂ to ∞, is less than τ₂/t times the retained term, because 1/u² < (τ₂/t)² in its integrand. The approach to saturation is governed by the highest barriers, because no slower defects exist.

**A numerical case**

Take round model parameters: T = 300 K, barriers from 0.7 to 1.1 eV, Δ = 0.05 eV, ν = 10¹³ s⁻¹, N = 2×10²⁵ m⁻³ and P_s = 0.25 C/m². Then kT = 0.02585 eV and

L = 0.40/0.02585 = 15.47, or 6.72 decades,
τ₁ = 0.0191 s,   τ₂ = 1.00×10⁵ s.

Full alignment would give NΔ/(2P_s) = 3.204 kV/cm. At equilibrium m_eq = tanh(0.967) = 0.747, so E_sat = 3.204 × 0.747 = 2.39 kV/cm. The plateau slope is

2.39 × 2.303/15.47 = 0.356 kV/cm per decade.

The bias from (4) and the logarithmic line (8), both in kV/cm, are:

t = 10⁻³ s: 0.008 and −0.367
t = 10⁻¹ s: 0.346 and 0.346
t = 10 s: 1.058 and 1.058
t = 10³ s: 1.770 and 1.771
t = 10⁵ s: 2.361 and 2.484
t = 10⁶ s: 2.395 and 2.840

At a millisecond the line has the wrong sign, while the linear law (10) gives 0.0081 kV/cm. At 10⁵ s the line already exceeds saturation. The slope stays within 10% of its plateau from 0.044 s to 1.05×10⁴ s, which is 5.4 decades.

As a test of (4), the two-state rate equations were solved by diagonalization for many barriers and averaged numerically. At eleven times from 10⁻⁴ to 10⁶ s the bias agreed with (4) to all five printed decimals in kV/cm. The long-time law (11) converges slowly: at t = τ₂, 3τ₂ and 6τ₂ it exceeds the missing bias by 68%, 27% and 15% of the true value.

The bias formula (1) was tested with a quasi-static loop, using u₀ = A(p⁴/4 − p²/2), p = P/P_s and A = 1.25×10⁶ J/m³. After 1000 s of ageing, m = 0.552. The polarization switched at −21.02 and +17.48 kV/cm, so the centre lies at −1.77 kV/cm, in agreement with −3.204 × 0.552. The remaining values are in the numerical output.

**Temperature dependence of the slope**

Per decade of time, the plateau slope is

S = [NΔ/(2P_s)] tanh(Δ/2kT) kT ln 10/W.

Raising T moves the front through more barriers per decade but also lowers the equilibrium alignment. For Δ ≫ kT the hyperbolic tangent is close to 1 and S ∝ T. For Δ ≪ kT it is close to Δ/2kT, the temperature cancels, and S ≈ NΔ² ln 10/(4P_sW).

With N, P_s, ν and the barriers held fixed, the slope was computed from the rate equations at 300 and 400 K, each time at t = √(τ₁τ₂) for that temperature. The ratio of the 400 K slope to the 300 K slope was 0.999 for Δ = 0.005 eV and 1.330 for Δ = 0.4 eV; the limiting laws give 1 and 1.333. A plateau slope that does not change with temperature is therefore no evidence against thermal activation. The plateau itself does move: for Δ = 0.005 eV, τ₂ falls from 1.5×10⁵ s at 300 K to 3.6 s at 400 K, so slopes measured at the same time after poling need not both lie on it. These ratios also hold P_s and Δ fixed. Because the coupling is linear in P, Δ scales with P_s, and for Δ ≪ kT the slope then follows P_s(T). In a material such as BaTiO₃, whose polarization vanishes near 400 K, the fixed-P_s comparison applies only well below the Curie point.

**What each derivation assumes**

To arrive at (4), both derivations use independent defects, a fixed polarization and a uniform distribution of ln τ. They differ in what they require of a single defect.

The first uses exponential relaxation from the start. The second, up to (6), requires only that the response depend on t/τ(B) and rise from 0 to 1. Where the distribution is wide enough for a plateau to exist, its slope E_sat/L is thus independent of the shape of r. Suppose, for example, that r(x) = 1 − exp(−x^β) with 0 < β < 1. The plateau slope is unchanged, provided that βL is large enough for a plateau to form, but integrating r(x)/x with y = x^β, dx/x = dy/(βy), gives

∫ from 0 to x of r(u) du/u = (1/β) Ein(x^β) ≈ ln x + γ/β for x ≫ 1.

The constant in (8) becomes γ/β, and for small x the same integral is x^β/β, so the initial growth follows t^β instead of t. The logarithm is a property of the distribution; its offset and both limits also carry information about the individual defect.

The second derivation also shows what happens when the distribution is not flat. For a density g(B), (5) and exponential relaxation give

dm/d ln t = m_eq ∫ g(B) x exp(−x) dB.

Since |dB| = kT dx/x, well away from the edges this is m_eq kT ∫ from 0 to ∞ of g exp(−x) dx, with B = kT[ln(t/τ₀) − ln x]. If g is linear in B, its average is its value at the average barrier. The average of −ln x with weight exp(−x) is γ, so

dm/d ln t = m_eq kT g(B*),   B* = kT[ln(t/τ₀) + γ].   (12)

For a density linear in B, the slope reads out its value at the barrier B*. As a function of B, the weight x exp(−x) is about 2.4kT wide at half its height, so structure much narrower than this is smeared out. For a density rising linearly from 1.25 to 3.75 eV⁻¹ across the same interval, the slopes at 1, 10 and 100 s gave 1.983, 2.355 and 2.723 eV⁻¹, against true values at B* of 1.983, 2.355 and 2.727 eV⁻¹. The slope thus rises by more than a third over two decades, and the growth is no longer logarithmic.

The first derivation has a different advantage. Because it follows each exponential mode, it can treat a change of history. Let the polarization be reversed quickly after ageing for t_a and then held reversed for a time s. Measured along the original direction, the equilibrium alignment is now −m_eq, while τ is unchanged because cosh is even. A defect starts from m_eq[1 − exp(−t_a/τ)], so

m = −m_eq + {m_eq[1 − exp(−t_a/τ)] + m_eq} exp(−s/τ)
= m_eq{[1 − exp(−(t_a + s)/τ)] − 2[1 − exp(−s/τ)]}.

Averaging term by term, with E_b(t) denoting the uninterrupted curve (4),

bias after reversal = E_b(t_a + s) − 2E_b(s).   (13)

The net bias is zero when this expression vanishes. If both times lie in the logarithmic regime and s ≪ t_a, (8) gives ln(t_a/τ₁) + γ = 2 ln(s/τ₁) + 2γ, or

s ≈ √(exp(−γ)τ₁t_a).

For t_a = 1000 s and exp(−γ)τ₁ = 0.0107 s, this is √10.7 ≈ 3.3 s. The bias built up in 1000 s is cancelled in a few seconds, because the fast defects reverse first and offset slower ones that still point along the old direction. The slowest, with τ ≫ t_a, have hardly aligned at all. Zero bias is therefore not a return to the random state at t = 0. Although (13) is written in terms of the uninterrupted curve, it does not follow from the form of r alone, which describes relaxation from a random start. It also uses the fact that each defect relaxes with a single time τ that the reversal leaves unchanged.

**Relation to real materials**

The model is aimed at acceptor-doped perovskites, where an acceptor and a nearby oxygen vacancy form a dipole. Barriers of roughly 1 eV and biases of the order of kV/cm are reasonable in size, but the sharp, flat distribution is an idealization. With a cell edge of roughly 4 Å, the chosen N is about one defect per 800 cells, which is light doping. The vacancy can occupy any of the six oxygen sites around the acceptor, not two, and it passes between the two sites along P by way of the other four. If the four sites perpendicular to P have energy midway between the other two, the equilibrium alignment becomes 2 sinh a/(2 cosh a + 4) with a = Δ/2kT. For a = 0.967 this is 0.32 instead of 0.75, and E_sat falls from 2.4 to 1.0 kV/cm. Jumps through these sites would also change the relaxation rates, which this estimate leaves out, and (13) would no longer hold exactly. The upper barrier matters even more for the time scale: raising B_max from 1.1 to 1.2 eV at 300 K multiplies τ₂ by exp(0.1/0.02585) ≈ 48, from about a day to about eight weeks. A loop taken at 10 Hz lasts 0.1 s, longer than τ₁ here, so the fastest defects would not stay frozen. In thin films, charge trapped near the electrodes can also produce imprint, and this model does not describe it. Within the model, extrapolating a measured logarithmic line is safe only while t remains well below τ₂, and data confined to the logarithmic regime fix only τ₁ and the ratio E_sat/L. They locate τ₂ only if E_sat is known independently, and a 10% error in E_sat shifts τ₂ by a factor exp(0.1L), about 4.7 here.

Computed values

```
Temperature 300 K, kT = 0.02585 eV
Barriers 0.7 to 1.1 eV, width W = 0.40 eV
Delta = 0.05 eV, attempt frequency = 1e+13 1/s
Defect density = 2e+25 1/m^3, P_s = 0.25 C/m^2
Delta/2kT = 0.9670, equilibrium alignment = 0.7474
tau0 = 3.322e-14 s
tau1 = 1.9093e-02 s, tau2 = 1.0013e+05 s
L = W/kT = 15.473, or 6.720 decades
Bias at full alignment = 3.2044 kV/cm
Saturation bias E_sat = 2.3949 kV/cm
Plateau slope = 0.3564 kV/cm per decade
Initial growth rate = 8.1071 kV/cm per s
Share of initial rate from lowest kT of barriers = 0.6321
Relative error of linear law at 0.01 tau1 = 0.00249
Bias in kV/cm: time (s), master eq., closed form, linear, log law
  1e-04 0.00081 0.00081 0.0008107 -0.72357
  1e-03 0.00800 0.00800 0.008107 -0.36716
  1e-02 0.07158 0.07158 0.08107 -0.01076
  1e-01 0.34578 0.34578 0.8107 0.34565
  1e+00 0.70205 0.70205 8.107 0.70205
  1e+01 1.05844 1.05844 81.07 1.05846
  1e+02 1.41471 1.41471 810.7 1.41487
  1e+03 1.76973 1.76973 8107 1.77127
  1e+04 2.11260 2.11260 8.107e+04 2.12768
  1e+05 2.36091 2.36091 8.107e+05 2.48408
  1e+06 2.39494 2.39494 8.107e+06 2.84049
exp(-gamma) = 0.5615
Log line is zero at 1.0720e-02 s
Log line reaches E_sat at 5.6219e+04 s
Distance of true curve from log line at both = 0.0761 kV/cm
10 % slope window: 4.3962e-02 s to 1.0550e+04 s
Window length = 5.380 decades
Slope/plateau at ends = 0.9000, 0.9000
Missing bias in kV/cm: t/tau2, master eq., leading long-time law
  1 3.3957e-02 5.6942e-02
  3 2.0197e-03 2.5688e-03
  6 5.5735e-05 6.3946e-05
Slope ratio 400 K/300 K, Delta = 0.005 eV: 0.9988
Slope ratio 400 K/300 K, Delta = 0.4 eV: 1.3299
Tilted density: time (s), probed B (eV), from slope, true (1/eV)
  1 0.8173 1.9828 1.9829
  10 0.8768 2.3545 2.3549
  100 0.9363 2.7230 2.7269
Loop after 1000 s: alignment m = 0.5523
Landau energy scale = 1.25e+06 J/m^3
Switching fields = -21.02, 17.48 kV/cm
Loop centre = -1.770 kV/cm
Predicted centre = -1.770 kV/cm
```
